# Binding of a Widely Separated Electron–Hole Pair in Two Planes: verification in Python

```python
# Result under test: electron and hole in parallel planes a distance d apart,
# attraction -1/(kappa*sqrt(r^2+d^2)), reduced mass mu (atomic units):
#   E_b = 1/(kappa d) - 1/sqrt(mu kappa d^3) + 3/(4 mu d^2) + ...
# Scaled form: s = r/d, energies in units of 1/(kappa d), eps = sqrt(kappa/(mu d)),
#   h = -(eps^2/2) Laplacian - 1/sqrt(1+s^2),
#   1-eps <= E_b <= 1-eps+eps^2/(5/8+eps),  E_b = 1-eps+3/4 eps^2-39/64 eps^3+...
import numpy as np
import sympy as sp
from scipy import constants as const
from scipy.integrate import quad
from scipy.linalg import eigh_tridiagonal


def lowest_state(kinetic, potential, radius, points=2000):
    """Lowest rotationally symmetric state of -kinetic*Laplacian + potential in 2D.

    Radial finite differences on two meshes, extrapolated in the squared step.
    Returns the energy and the rms radius (the latter from the finer mesh)."""
    energies = []
    for n in (points, 2 * points):
        step = radius / n
        r = (np.arange(n) + 0.5) * step
        t = kinetic / step**2
        diagonal = 2 * t + potential(r)
        off = -t * (r[:-1] + step / 2) / np.sqrt(r[:-1] * r[1:])
        value, vector = eigh_tridiagonal(diagonal, off, select='i',
                                         select_range=(0, 0))
        energies.append(value[0])
    rms = np.sqrt(np.sum(vector[:, 0]**2 * r**2))
    return (4 * energies[1] - energies[0]) / 3, rms


def coulomb(s):
    return -1 / np.sqrt(1 + s**2)


def box_radius(eps):
    return 12 * np.sqrt(eps) * (1 + eps)


def scaled_binding(eps, potential=coulomb, points=2000, box=1.0):
    energy, _ = lowest_state(eps**2 / 2, potential, box * box_radius(eps), points)
    return -energy


# --- Centre-of-mass separation, tested on plane waves
me, mh, K, k, xe, xh = sp.symbols('me mh K k xe xh', positive=True)
wave = sp.exp(sp.I * (K * (me * xe + mh * xh) / (me + mh) + k * (xe - xh)))
kinetic_two = -(sp.diff(wave, xe, 2) / (2 * me) + sp.diff(wave, xh, 2) / (2 * mh))
expected = K**2 / (2 * (me + mh)) + k**2 * (me + mh) / (2 * me * mh)
assert sp.simplify(kinetic_two / wave - expected) == 0

# --- Two-dimensional zero-point energy of the harmonic well, and its rms radius
for eps in (0.05, 0.4):
    energy, rms = lowest_state(eps**2 / 2, lambda s: s**2 / 2, box_radius(eps))
    assert abs(energy / eps - 1) < 1e-6
    assert abs(rms / np.sqrt(eps) - 1) < 1e-4

# --- Strict bounds against the numerical solution, small and large eps
for eps in (0.01, 0.05, 0.2, 0.5, 1.0, 2.0):
    binding = scaled_binding(eps)
    assert 1 - eps < binding < 1 - eps + eps**2 / (0.625 + eps)

# --- Local energy of the comparison function, from its derivatives
s, e = sp.symbols('s e', positive=True)
phi = (1 + s**2)**(-1 / (2 * e))
local = (-(e**2 / 2) * (sp.diff(phi, s, 2) + sp.diff(phi, s) / s) / phi
         - 1 / sp.sqrt(1 + s**2))
y = s**2 / (1 + s**2)
claimed = -sp.sqrt(1 - y) - y * (1 - y) / 2 + e * (1 - y)**2
for sv, ev in ((0.3, 0.2), (1.7, 0.6), (4.0, 1.5)):
    assert abs(float((local - claimed).subs({s: sv, e: ev}))) < 1e-10
local_function = sp.lambdify((s, e), local, 'numpy')
s_grid = np.linspace(1e-3, 30, 30000)
for ev in (0.1, 0.5, 2.0):
    floor = -1 + ev - ev**2 / (0.625 + ev)
    assert np.min(local_function(s_grid, ev)) >= floor

# --- Energy identity for psi = phi*f, both sides by quadrature
psi = (1 + s**2) * sp.exp(-s**2)
e_val = sp.Rational(7, 10)
left = (e**2 / 2 * sp.diff(psi, s)**2 - psi**2 / sp.sqrt(1 + s**2)) * s
right = (e**2 / 2 * phi**2 * sp.diff(psi / phi, s)**2 + local * psi**2) * s
left_value, right_value = [
    quad(sp.lambdify(s, expr.subs(e, e_val), 'numpy'), 1e-9, 8)[0]
    for expr in (left, right)]
assert abs(left_value - right_value) < 1e-7

# --- Perturbation coefficients from oscillator integrals and the Taylor series
t, x = sp.symbols('t x', positive=True)
taylor = sp.series(-1 / sp.sqrt(1 + x), x, 0, 4).removeO()
quartic, sextic = taylor.coeff(x, 2), taylor.coeff(x, 3)
overlap = [sp.integrate(sp.expand(t**2 * sp.laguerre(n, t)) * sp.exp(-t),
                        (t, 0, sp.oo)) for n in range(4)]
assert overlap == [2, -4, 2, 0]
mean_t3 = sp.integrate(t**3 * sp.exp(-t), (t, 0, sp.oo))
c2 = -quartic * overlap[0]
c3 = -(sextic * mean_t3
       - quartic**2 * sum(overlap[n]**2 / sp.Integer(2 * n) for n in (1, 2)))
assert c2 == sp.Rational(3, 4) and c3 == sp.Rational(-39, 64)
small = (0.02, 0.04)
bind_small = [scaled_binding(v) for v in small]
ratio2 = [(b - 1 + v) / v**2 for b, v in zip(bind_small, small)]
ratio3 = [(b - 1 + v - 0.75 * v**2) / v**3 for b, v in zip(bind_small, small)]
c2_numeric = 2 * ratio2[0] - ratio2[1]
c3_numeric = 2 * ratio3[0] - ratio3[1]
# remaining error of the extrapolation is of order eps^2
assert abs(c2_numeric - float(c2)) < 3e-3
assert abs(c3_numeric - float(c3)) < 1e-2

# --- Worked example: rough values for a Si-based electron-hole bilayer
kappa, mass_e, mass_h, d = 12.0, 0.19, 0.25, 30.0           # d in nm
mu = mass_e * mass_h / (mass_e + mass_h)
coulomb_const = const.e / (4 * np.pi * const.epsilon_0) * 1e12   # meV nm
hbar2_over_m = const.hbar**2 / const.m_e / const.e * 1e21        # meV nm^2
bohr_nm = const.physical_constants['Bohr radius'][0] * 1e9


def example_scales(kap, mass, dist):
    return coulomb_const / (kap * dist), np.sqrt(kap * bohr_nm / (mass * dist))


E_c, eps0 = example_scales(kappa, mu, d)
zero_point = np.sqrt(hbar2_over_m / mu * coulomb_const / (kappa * d**3))


def pair_potential(r):
    return -coulomb_const / (kappa * np.sqrt(r**2 + d**2))


dr = 0.01 * d
curvature = 2 * (pair_potential(dr) - pair_potential(0.0)) / dr**2
assert abs(np.sqrt(hbar2_over_m / mu * curvature) / zero_point - 1) < 1e-3
scaled_energy, scaled_rms = lowest_state(eps0**2 / 2, coulomb, box_radius(eps0))
E_b = -E_c * scaled_energy
direct, _ = lowest_state(hbar2_over_m / (2 * mu), pair_potential,
                         d * box_radius(eps0), 2500)
assert abs(direct + E_b) < 1e-5
mesh_shift = E_c * scaled_binding(eps0, points=4000) - E_b
box_shift = E_c * scaled_binding(eps0, points=4000, box=2.0) - E_b
assert max(abs(mesh_shift), abs(box_shift)) < 1e-5

# --- Effects left out of the model, and changes of its parameters
width, gate = 8.0, 200.0                                      # nm
nodes, weights = np.polynomial.legendre.leggauss(12)
z = nodes * width / 2
density = weights * np.cos(np.pi * z / width)**2
density /= density.sum()


def thick_potential(sc):
    total = np.zeros_like(sc)
    for z1, p1 in zip(z, density):
        for z2, p2 in zip(z, density):
            total -= p1 * p2 / np.sqrt(sc**2 + (1 + (z1 - z2) / d)**2)
    return total


def gated_potential(sc):
    return coulomb(sc) + 1 / np.sqrt(sc**2 + (1 + 2 * gate / d)**2)


thick_shift = E_c * scaled_binding(eps0, thick_potential) - E_b
gate_shift = E_c * scaled_binding(eps0, gated_potential) - E_b
kappa_alt, hole_alt = 13.0, 0.15
E_alt, eps_alt = example_scales(kappa_alt, mu, d)
kappa_shift = E_alt * scaled_binding(eps_alt) - E_b
mu_alt = mass_e * hole_alt / (mass_e + hole_alt)
E_alt, eps_alt = example_scales(kappa, mu_alt, d)
mass_shift = E_alt * scaled_binding(eps_alt) - E_b

force = s_grid / (1 + s_grid**2)**1.5
assert abs(force.max() - 2 / (3 * np.sqrt(3))) < 1e-6
critical_field = force.max() * E_c / d * 10                   # kV/cm

barrier, mass_z = 150.0, 0.2                                  # meV, m0
tunnel_exponent = 2 * np.sqrt(2 * mass_z * barrier / hbar2_over_m) * (d - width)

pair_density = 1e9                                            # cm^-2
density_nm = pair_density * 1e-14
k_B = const.k / const.e * 1e3                                 # meV/K


def thermal_density(mass, temp):
    """States per area (nm^-2) weighted by the Boltzmann factor, per spin state."""
    return mass * k_B * temp / (2 * np.pi * hbar2_over_m)


k_thermal = np.sqrt(2 * mu * k_B * 2.0 / hbar2_over_m)
counted = quad(lambda q: q * np.exp(-(q / k_thermal)**2) / (2 * np.pi),
               0, 10 * k_thermal, epsabs=1e-14)[0]
assert abs(counted / thermal_density(mu, 2.0) - 1) < 1e-6


def ionised_fraction(temp):
    """Mass action with the lowest bound level only."""
    c = thermal_density(mu, temp) * np.exp(-E_b / (k_B * temp)) / density_nm
    return 2 * c / (c + np.sqrt(c**2 + 4 * c))


def screening_times_d(temp):
    """Classical 2D screening wavevector of dissociated carriers in one layer, times d."""
    return (2 * np.pi * coulomb_const * density_nm * ionised_fraction(temp)
            / (kappa * k_B * temp)) * d


spacing = 1 / np.sqrt(density_nm)
dipole = 2 * E_c * d * (1 / spacing - 1 / np.sqrt(spacing**2 + d**2))
degeneracy = density_nm / thermal_density(mass_e + mass_h, 2.0)

print(f"eps^2 coefficient: oscillator {float(c2):.4f}, solver {c2_numeric:.4f}")
print(f"eps^3 coefficient: oscillator {float(c3):.4f}, solver {c3_numeric:.4f}")
print(f"relative permittivity {kappa:.1f}, separation d {d:.1f} nm")
print(f"masses: electron {mass_e:.2f}, hole {mass_h:.2f}, reduced {mu:.4f} m0")
print(f"exciton Bohr radius {kappa * bohr_nm / mu:.3f} nm")
print(f"eps {eps0:.4f} (dimensionless)")
print(f"Coulomb energy at r=0: {E_c:.4f} meV")
print(f"2D zero-point energy: {zero_point:.4f} meV")
print(f"third term 3/(4 mu d^2): {0.75 * eps0**2 * E_c:.4f} meV")
print(f"two-term binding (strict lower bound): {E_c * (1 - eps0):.4f} meV")
print(f"three-term binding: {E_c * (1 - eps0 + 0.75 * eps0**2):.4f} meV")
print(f"strict upper bound: {E_c * (1 - eps0 + eps0**2 / (0.625 + eps0)):.4f} meV")
print(f"numerical binding of the model: {E_b:.4f} meV")
print(f"shift on halving the mesh step: {mesh_shift:.1e} meV")
print(f"shift on doubling the box at the first step: {box_shift:.1e} meV")
print(f"rms in-plane radius: harmonic {np.sqrt(eps0) * d:.2f} nm, "
      f"numerical {scaled_rms * d:.2f} nm")
print("d (nm) | eps | numerical | two-term | three-term binding (meV)")
for dist in (10.0, 30.0, 100.0, 300.0, 1000.0):
    ec, ep = example_scales(kappa, mu, dist)
    print(f"{dist:6.0f} | {ep:.4f} | {ec * scaled_binding(ep):.5f} | "
          f"{ec * (1 - ep):.5f} | {ec * (1 - ep + 0.75 * ep**2):.5f}")
print(f"binding shift, wells {width:.0f} nm thick: {thick_shift:+.4f} meV")
print(f"binding shift, metal gate {gate:.0f} nm from nearer layer: "
      f"{gate_shift:+.4f} meV")
print(f"binding shift, permittivity {kappa_alt:.0f}: {kappa_shift:+.4f} meV")
print(f"binding shift, hole mass {hole_alt:.2f} m0: {mass_shift:+.4f} meV")
print(f"in-plane field that removes the potential minimum: "
      f"{critical_field:.3f} kV/cm")
print(f"tunnelling: barrier {barrier:.0f} meV, {d - width:.0f} nm, "
      f"mass {mass_z:.1f} m0")
print(f"tunnelling factor: 10^({-tunnel_exponent / np.log(10):.1f})")
print(f"pair density {pair_density:.1e} cm^-2, mean spacing {spacing:.0f} nm")
for temp in (2.0, 10.0, 300.0):
    print(f"T {temp:.0f} K: kT {k_B * temp:.3f} meV, dissociated fraction "
          f"{ionised_fraction(temp):.2e}, q_s*d {screening_times_d(temp):.1e}")
print(f"dipole repulsion of two pairs at mean spacing: {dipole:.4f} meV")
print(f"density times squared thermal wavelength at 2 K: {degeneracy:.3f}")
print("no test failed")
```

Output:

```
eps^2 coefficient: oscillator 0.7500, solver 0.7495
eps^3 coefficient: oscillator -0.6094, solver -0.6085
relative permittivity 12.0, separation d 30.0 nm
masses: electron 0.19, hole 0.25, reduced 0.1080 m0
exciton Bohr radius 5.882 nm
eps 0.4428 (dimensionless)
Coulomb energy at r=0: 3.9999 meV
2D zero-point energy: 1.7712 meV
third term 3/(4 mu d^2): 0.5882 meV
two-term binding (strict lower bound): 2.2287 meV
three-term binding: 2.8169 meV
strict upper bound: 2.9632 meV
numerical binding of the model: 2.6701 meV
shift on halving the mesh step: 2.5e-11 meV
shift on doubling the box at the first step: -2.0e-11 meV
rms in-plane radius: harmonic 19.96 nm, numerical 27.03 nm
d (nm) | eps | numerical | two-term | three-term binding (meV)
    10 | 0.7670 | 6.18151 | 2.79645 | 8.09032
    30 | 0.4428 | 2.67014 | 2.22873 | 2.81694
   100 | 0.2425 | 0.95356 | 0.90894 | 0.96188
   300 | 0.1400 | 0.34928 | 0.34398 | 0.34986
  1000 | 0.0767 | 0.11129 | 0.11079 | 0.11132
binding shift, wells 8 nm thick: +0.0063 meV
binding shift, metal gate 200 nm from nearer layer: -0.2785 meV
binding shift, permittivity 13: -0.2425 meV
binding shift, hole mass 0.15 m0: -0.1295 meV
in-plane field that removes the potential minimum: 0.513 kV/cm
tunnelling: barrier 150 meV, 22 nm, mass 0.2 m0
tunnelling factor: 10^(-17.0)
pair density 1.0e+09 cm^-2, mean spacing 316 nm
T 2 K: kT 0.172 meV, dissociated fraction 8.52e-04, q_s*d 1.1e-03
T 10 K: kT 0.862 meV, dissociated fraction 5.95e-01, q_s*d 1.6e-01
T 300 K: kT 25.852 meV, dissociated fraction 9.98e-01, q_s*d 8.7e-03
dipole repulsion of two pairs at mean spacing: 0.0034 meV
density times squared thermal wavelength at 2 K: 0.063
no test failed
```
